# Debugging a numerical check: The Euler Step Limit Set by Depolarization Fields in Ferroelectric Phase-Field Models

```python
"""Stability limit of explicit Euler for ferroelectric phase-field dynamics.

Result under test: for gamma dP/dt = -dF/dP with the depolarization field
evaluated at the old time, a uniform state with isotropic curvature a has
    dt_crit = 2 gamma / (1/eps_b + a + 4 d g / h^2)  (even nodes per side),
which is close to 2 gamma eps_b, whatever h, when 1/eps_b dominates.
For a domain state, a is bracketed by its mean and its maximum.

Symbols (SI inside the program): P polarization, gamma damping (ohm m),
eps_b absolute background permittivity, g gradient coefficient, h grid
spacing, d dimension. Local energy density:
  -A/2 (Px^2+Py^2) + B/4 (Px^4+Py^4) + C/2 Px^2 Py^2,  with C = 3 B.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(4)
nm, ps = 1e-9, 1e-12
micro_c_cm2 = 1e-2          # C/m^2
mv_cm = 1e8                 # V/m

# Round model parameters
P_s = 50 * micro_c_cm2
chi = 100.0
kappa_b = 6.0
wall_half_width = 1.0 * nm
gamma = 1.0e-2              # ohm m, equal to 1 ohm cm
eps_b = kappa_b * const.epsilon_0
A = 1 / (2 * const.epsilon_0 * chi)
B = A / P_s**2
C = 3 * B
g = A * wall_half_width**2 / 2
dt_long = 2 * gamma * eps_b


def gradient_matrix(n, h, dim):
    """Periodic forward-difference gradient, components stacked."""
    d1 = (np.roll(np.eye(n), 1, axis=1) - np.eye(n)) / h
    blocks = []
    for axis in range(dim):
        m = np.eye(1)
        for j in range(dim):
            m = np.kron(m, d1 if j == axis else np.eye(n))
        blocks.append(m)
    return np.vstack(blocks)


def poisson_field_matrix(G):
    """Matrix giving E from P by solving div(eps_b E + P) = 0."""
    inverse = np.linalg.pinv(G.T @ G, rcond=1e-10, hermitian=True)
    return -(G @ inverse @ G.T) / eps_b


class Ferroelectric2D:
    def __init__(self, n, h):
        self.size = n * n
        self.G = gradient_matrix(n, h, 2)
        self.field = poisson_field_matrix(self.G)
        self.K = np.kron(np.eye(2), self.G.T @ self.G)

    def energy(self, p):
        x, y = p[:self.size], p[self.size:]
        local = (-A / 2 * (x**2 + y**2) + B / 4 * (x**4 + y**4)
                 + C / 2 * x**2 * y**2).sum()
        grad = g / 2 * (np.sum((self.G @ x)**2) + np.sum((self.G @ y)**2))
        return local + grad + eps_b / 2 * np.sum((self.field @ p)**2)

    def force(self, p):
        x, y = p[:self.size], p[self.size:]
        local = np.concatenate([A * x - B * x**3 - C * x * y**2,
                                A * y - B * y**3 - C * y * x**2])
        return local - g * (self.K @ p) + self.field @ p

    def hessian(self, p):
        step = 1e-4 * P_s
        shifts = step * np.eye(p.size)
        H = -(self.force(p[:, None] + shifts)
              - self.force(p[:, None] - shifts)) / (2 * step)
        return (H + H.T) / 2

    def run(self, p, dt, steps, semi_implicit=False):
        update = dt / gamma * np.eye(p.size)
        if semi_implicit:
            update = np.linalg.inv(np.eye(p.size)
                                   - dt / gamma * self.field) * dt / gamma
        for _ in range(steps):
            p = p + update @ self.force(p)
        return p

    def error_growth(self, p, dt, semi_implicit=False):
        """Factor by which a tiny random error changes in 400 steps."""
        error = 1e-8 * P_s * rng.standard_normal(p.size)
        end = self.run(p + error, dt, 400, semi_implicit)
        return np.linalg.norm(end - p) / np.linalg.norm(error)


# Continuum electrostatics: P = z exp(-r^2/2), unit permittivity.
# Direct Coulomb energy against the longitudinal share 1/3 of P^2.
def rho(r):
    return r * np.exp(-r**2 / 2)


def potential(r):
    inner = quad(lambda s: rho(s) * s**3, 0, r)[0] / r**2
    outer = r * quad(rho, r, 14)[0]
    return (inner + outer) / 3


coulomb = 2 * np.pi / 3 * quad(lambda r: rho(r) * potential(r) * r**2,
                               1e-9, 12)[0]
p_squared = quad(lambda r: 4 * np.pi * r**2 * np.exp(-r**2), 0, 12)[0]
long_share = 2 * coulomb / p_squared
assert abs(long_share - 1 / 3) < 1e-6

# Force is the negative derivative of the energy
model = Ferroelectric2D(6, 1 * nm)
p_test = P_s * rng.standard_normal(72)
for _ in range(5):
    u = rng.standard_normal(72)
    u /= np.linalg.norm(u)
    step = 1e-4 * P_s
    slope = (model.energy(p_test + step * u)
             - model.energy(p_test - step * u)) / (2 * step)
    f = model.force(p_test)
    assert abs(slope + f @ u) < 1e-6 * np.linalg.norm(f)

print("INPUTS (round model values)")
print(f"spontaneous polarization {P_s/micro_c_cm2:.0f} uC/cm2")
print(f"susceptibility {chi:.0f}, background kappa_b {kappa_b:.0f}")
print(f"wall half-width {wall_half_width/nm:.1f} nm")
print(f"damping gamma {gamma*100:.1f} ohm cm")
print("DERIVED")
print(f"background permittivity eps_b {eps_b:.4e} F/m")
print(f"longitudinal stiffness 1/eps_b {1/eps_b:.4e} m/F")
print(f"Landau coefficient A {A:.4e} m/F")
print(f"uniform-state curvature a=2A {2*A:.4e} m/F")
print(f"gradient coefficient g {g:.4e} m^3/F")
barrier = A * P_s**2 / 4 / const.e * nm**3
print(f"energy well depth {barrier:.3f} eV/nm3")
print(f"eps_b*a {eps_b*2*A:.4f}")
h_star = np.sqrt(8 * g * eps_b)
print(f"crossover spacing h* (2D) {h_star/nm:.3f} nm")
print(f"longitudinal share, Gaussian P {long_share:.6f}")

# Main limit also in atomic units: gamma kappa_b / (2 pi)
a0 = const.physical_constants["Bohr radius"][0]
time_au = const.physical_constants["atomic unit of time"][0]
gamma_au = gamma / (const.hbar * a0 / const.e**2)
dt_au = gamma_au * kappa_b / (2 * np.pi)
assert abs(dt_au * time_au / dt_long - 1) < 1e-6
print(f"2*gamma*eps_b {dt_long/ps:.4f} ps = {dt_au:.4e} a.u. of time")

print("UNIFORM STATE, 2D: h nm | dt_crit ps | /(2 gamma eps_b)"
      " | no-depol ps")
n = 8
critical = {}
for h_nm in (4.0, 2.0, 1.0, 0.5, 0.1, 0.05):
    h = h_nm * nm
    model = Ferroelectric2D(n, h)
    # Depolarization stiffness is 1/eps_b for all longitudinal modes
    stiffness = np.linalg.eigvalsh(-eps_b * model.field)
    assert np.allclose(stiffness[-(n * n - 1):], 1, atol=1e-8)
    assert np.allclose(stiffness[:-(n * n - 1)], 0, atol=1e-8)
    uniform = np.concatenate([P_s * np.ones(n * n), np.zeros(n * n)])
    H = model.hessian(uniform)
    dt_num = 2 * gamma / np.linalg.eigvalsh(H)[-1]
    dt_formula = 2 * gamma / (1 / eps_b + 2 * A + 8 * g / h**2)
    assert abs(dt_num / dt_formula - 1) < 1e-6
    assert model.error_growth(uniform, 0.98 * dt_formula) < 1
    assert model.error_growth(uniform, 1.02 * dt_formula) > 1e3
    dt_no_field = 2 * gamma / np.linalg.eigvalsh(H + model.field)[-1]
    critical[h_nm] = dt_num
    print(f"{h_nm:5.2f} | {dt_num/ps:.4f} | {dt_num/dt_long:.4f}"
          f" | {dt_no_field/ps:.4f}")
coarse_ratio = critical[4.0] / critical[1.0]
fine_ratio = critical[0.1] / critical[0.05]
assert coarse_ratio < 1.15      # nearly grid independent
assert fine_ratio > 3.5         # gradient term rules: close to h^2
print(f"dt_crit ratio, h=4 to h=1 nm {coarse_ratio:.3f}")
print(f"dt_crit ratio, h=0.1 to h=0.05 nm {fine_ratio:.3f}")

# Three dimensions
h3 = 1 * nm
G3 = gradient_matrix(4, h3, 3)
H3 = (2 * A * np.eye(192) + g * np.kron(np.eye(3), G3.T @ G3)
      - poisson_field_matrix(G3))
dt_3d = 2 * gamma / np.linalg.eigvalsh(H3)[-1]
assert abs(dt_3d * (1 / eps_b + 2 * A + 12 * g / h3**2)
           / (2 * gamma) - 1) < 1e-8
print(f"3D, h=1 nm: dt_crit {dt_3d/ps:.4f} ps")

# Semi-implicit treatment of the depolarization term alone
h = 2 * nm
model = Ferroelectric2D(n, h)
dt_semi = 2 * gamma / (2 * A + 8 * g / h**2)
below = model.error_growth(uniform, 0.98 * dt_semi, True)
above = model.error_growth(uniform, 1.02 * dt_semi, True)
assert below < 1 and above > 1e3
print(f"semi-implicit limit, h=2 nm {dt_semi/ps:.4f} ps")
print(f"gain over explicit, h=2 nm {dt_semi/critical[2.0]:.2f}")

# Two 180-degree walls: P along y, changing sign along x
n, h = 12, 1 * nm
model = Ferroelectric2D(n, h)
pattern = np.where(np.arange(n) < n // 2, P_s, -P_s)
start = np.concatenate([np.zeros(n * n), np.repeat(pattern, n)])
dt_relax = gamma / (2 * A + 8 * g / h**2)
domains = model.run(start, dt_relax, 3000, semi_implicit=True)
assert np.max(np.abs(model.force(domains))) < 1e-10 * A * P_s
x, y = domains[:n * n], domains[n * n:]
assert np.max(np.abs(x)) < 1e-10 * P_s
curv_x = -A + 3 * B * x**2 + C * y**2
curv_y = -A + 3 * B * y**2 + C * x**2
curv_mean = np.mean((curv_x + curv_y) / 2 + 2 * C * x * y)
curv_max = max(curv_x.max(), curv_y.max())
base = 1 / eps_b + 8 * g / h**2
dt_safe = 2 * gamma / (base + curv_max)
dt_unsafe = 2 * gamma / (base + curv_mean)
values, vectors = np.linalg.eigh(model.hessian(domains))
dt_domain = 2 * gamma / values[-1]
assert values[0] > -1e-6 * A
assert dt_safe * (1 - 1e-7) <= dt_domain <= dt_unsafe * (1 + 1e-7)
assert model.error_growth(domains, 0.98 * dt_safe) < 1
assert model.error_growth(domains, 1.02 * dt_unsafe) > 1e3
top = vectors[:, -1]
top_share = -eps_b * top @ model.field @ top
assert top_share > 0.95
print("DOMAIN STATE, two 180-degree walls, 12 x 12 nodes, h=1 nm")
print(f"mean curvature/A {curv_mean/A:.4f}, max {curv_max/A:.4f}")
print(f"lower bound on dt_crit {dt_safe/ps:.4f} ps")
print(f"dt_crit from Hessian {dt_domain/ps:.4f} ps")
print(f"upper bound on dt_crit {dt_unsafe/ps:.4f} ps")
print(f"longitudinal share of stiffest mode {top_share:.4f}")

# Size of neglected effects, from rough typical inputs
mass_u, charge_e, cell_nm3 = 15.0, 6.0, 0.064
inertia = (mass_u * const.atomic_mass * cell_nm3 * nm**3
           / (charge_e * const.e)**2)
lo_period = 2 * np.pi * np.sqrt(inertia * eps_b)
Q, elastic = 0.09, 150e9
strain_stiffness = 4 * elastic * Q**2 * P_s**2
leak_s_cm, breakdown, T = 1e-9, 3 * mv_cm, 300.0
thermal_p2 = const.k * T / ((1 * nm)**3 * 2 * A)
print("NEGLECTED EFFECTS (rough inputs)")
print(f"mode mass {mass_u:.0f} u, charge {charge_e:.0f} e,"
      f" cell {cell_nm3:.3f} nm3")
print(f"inertia time/relaxation time {inertia/(gamma**2*eps_b):.1e}")
print(f"undamped longitudinal phonon period {lo_period/ps:.3f} ps")
print(f"model longitudinal relaxation time {gamma*eps_b/ps:.3f} ps")
print(f"electrostriction Q {Q:.2f} m4/C2, modulus {elastic/1e9:.0f} GPa")
print(f"clamped strain stiffness*eps_b {strain_stiffness*eps_b:.3f}")
print(f"leakage {leak_s_cm:.0e} S/cm: rate ratio"
      f" {leak_s_cm*100*gamma:.0e}")
print(f"field of fully longitudinal P_s {P_s/eps_b/mv_cm:.0f} MV/cm")
print(f"breakdown {breakdown/mv_cm:.0f} MV/cm reached at longitudinal P"
      f" {eps_b*breakdown/micro_c_cm2:.2f} uC/cm2")
print(f"thermal P, 1 nm3, {T:.0f} K, no gradient"
      f" {np.sqrt(thermal_p2)/micro_c_cm2:.1f} uC/cm2")
print(f"its direct quartic curvature term*eps_b {3*B*thermal_p2*eps_b:.1e}")
print("tests ok")
```

Output of this version:

```
INPUTS (round model values)
spontaneous polarization 50 uC/cm2
susceptibility 100, background kappa_b 6
wall half-width 1.0 nm
damping gamma 1.0 ohm cm
DERIVED
background permittivity eps_b 5.3125e-11 F/m
longitudinal stiffness 1/eps_b 1.8823e+10 m/F
Landau coefficient A 5.6470e+08 m/F
uniform-state curvature a=2A 1.1294e+09 m/F
gradient coefficient g 2.8235e-10 m^3/F
energy well depth 0.220 eV/nm3
eps_b*a 0.0600
crossover spacing h* (2D) 0.346 nm
longitudinal share, Gaussian P 0.333333
2*gamma*eps_b 1.0625 ps = 4.3925e+04 a.u. of time
UNIFORM STATE, 2D: h nm | dt_crit ps | /(2 gamma eps_b) | no-depol ps
 4.00 | 0.9953 | 0.9368 | 15.7408
 2.00 | 0.9748 | 0.9174 | 11.8056
 1.00 | 0.9004 | 0.8475 | 5.9028
 0.50 | 0.6899 | 0.6494 | 1.9676
 0.10 | 0.0814 | 0.0766 | 0.0881
 0.05 | 0.0217 | 0.0204 | 0.0221
dt_crit ratio, h=4 to h=1 nm 1.105
dt_crit ratio, h=0.1 to h=0.05 nm 3.757
3D, h=1 nm: dt_crit 0.8569 ps
semi-implicit limit, h=2 nm 11.8056 ps
gain over explicit, h=2 nm 12.11
Traceback (most recent call last):
  File "check.py", line 225, in <module>
    assert model.error_growth(domains, 1.02 * dt_unsafe) > 1e3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The bounds on the limit were not at fault: an earlier assertion, which passed, had placed the limit from the Hessian between them. The fault was in the growth measurement, which always ran 400 steps; the two-wall state's stiffest mode is stiffer than the lower bound used to set this step, so the error grows faster than in the uniform cases and must have left the linear regime, where the cubic force makes the iteration overflow to a non-number that fails any comparison. The run now stops once the error has grown by 10⁴, while it is still far below P_s, and the thresholds, step factors and tolerances are unchanged. A new printed line gives the growth per step and its 400-step extrapolation, so that this explanation can be checked.

The change:

```diff
@@ -80,9 +80,14 @@
         return (H + H.T) / 2
 
+    def update_matrix(self, dt, semi_implicit):
+        """Matrix that turns the force into the change of P in one step."""
+        identity = np.eye(self.field.shape[0])
+        if semi_implicit:
+            return np.linalg.inv(identity
+                                 - dt / gamma * self.field) * dt / gamma
+        return dt / gamma * identity
+
     def run(self, p, dt, steps, semi_implicit=False):
-        update = dt / gamma * np.eye(p.size)
-        if semi_implicit:
-            update = np.linalg.inv(np.eye(p.size)
-                                   - dt / gamma * self.field) * dt / gamma
+        update = self.update_matrix(dt, semi_implicit)
         for _ in range(steps):
             p = p + update @ self.force(p)
@@ -90,8 +95,18 @@
 
     def error_growth(self, p, dt, semi_implicit=False):
-        """Factor by which a tiny random error changes in 400 steps."""
+        """Factor by which a tiny random error changes in 400 steps.
+
+        The run ends early once the error has grown by 1e4: it is then
+        still far below P_s, so the linear regime is never left.
+        """
+        update = self.update_matrix(dt, semi_implicit)
         error = 1e-8 * P_s * rng.standard_normal(p.size)
-        end = self.run(p + error, dt, 400, semi_implicit)
-        return np.linalg.norm(end - p) / np.linalg.norm(error)
+        state, growth = p + error, 1.0
+        for _ in range(400):
+            state = state + update @ self.force(state)
+            growth = np.linalg.norm(state - p) / np.linalg.norm(error)
+            if growth > 1e4:
+                break
+        return growth
 
 
@@ -224,4 +239,5 @@
 assert model.error_growth(domains, 0.98 * dt_safe) < 1
 assert model.error_growth(domains, 1.02 * dt_unsafe) > 1e3
+step_factor = abs(1 - 1.02 * dt_unsafe * values[-1] / gamma)
 top = vectors[:, -1]
 top_share = -eps_b * top @ model.field @ top
@@ -232,4 +248,6 @@
 print(f"dt_crit from Hessian {dt_domain/ps:.4f} ps")
 print(f"upper bound on dt_crit {dt_unsafe/ps:.4f} ps")
+print(f"growth per step at 1.02*upper bound {step_factor:.4f},"
+      f" in 400 linear steps {step_factor**400:.1e}")
 print(f"longitudinal share of stiffest mode {top_share:.4f}")
 
```

After the repair:

```
INPUTS (round model values)
spontaneous polarization 50 uC/cm2
susceptibility 100, background kappa_b 6
wall half-width 1.0 nm
damping gamma 1.0 ohm cm
DERIVED
background permittivity eps_b 5.3125e-11 F/m
longitudinal stiffness 1/eps_b 1.8823e+10 m/F
Landau coefficient A 5.6470e+08 m/F
uniform-state curvature a=2A 1.1294e+09 m/F
gradient coefficient g 2.8235e-10 m^3/F
energy well depth 0.220 eV/nm3
eps_b*a 0.0600
crossover spacing h* (2D) 0.346 nm
longitudinal share, Gaussian P 0.333333
2*gamma*eps_b 1.0625 ps = 4.3925e+04 a.u. of time
UNIFORM STATE, 2D: h nm | dt_crit ps | /(2 gamma eps_b) | no-depol ps
 4.00 | 0.9953 | 0.9368 | 15.7408
 2.00 | 0.9748 | 0.9174 | 11.8056
 1.00 | 0.9004 | 0.8475 | 5.9028
 0.50 | 0.6899 | 0.6494 | 1.9676
 0.10 | 0.0814 | 0.0766 | 0.0881
 0.05 | 0.0217 | 0.0204 | 0.0221
dt_crit ratio, h=4 to h=1 nm 1.105
dt_crit ratio, h=0.1 to h=0.05 nm 3.757
3D, h=1 nm: dt_crit 0.8569 ps
semi-implicit limit, h=2 nm 11.8056 ps
gain over explicit, h=2 nm 12.11
DOMAIN STATE, two 180-degree walls, 12 x 12 nodes, h=1 nm
mean curvature/A 1.1248, max 1.9000
lower bound on dt_crit 0.9027 ps
dt_crit from Hessian 0.9089 ps
upper bound on dt_crit 0.9209 ps
growth per step at 1.02*upper bound 1.0669, in 400 linear steps 1.8e+11
longitudinal share of stiffest mode 1.0000
NEGLECTED EFFECTS (rough inputs)
mode mass 15 u, charge 6 e, cell 0.064 nm3
inertia time/relaxation time 3.2e-04
undamped longitudinal phonon period 0.060 ps
model longitudinal relaxation time 0.531 ps
electrostriction Q 0.09 m4/C2, modulus 150 GPa
clamped strain stiffness*eps_b 0.065
leakage 1e-09 S/cm: rate ratio 1e-09
field of fully longitudinal P_s 94 MV/cm
breakdown 3 MV/cm reached at longitudinal P 1.59 uC/cm2
thermal P, 1 nm3, 300 K, no gradient 6.1 uC/cm2
its direct quartic curvature term*eps_b 1.3e-03
tests ok
```
